# The Optical Onset of an Organic Solid Is Not Its Transport Gap: a numerical check

```python
"""
Result under test: in an organic solid the lowest excitation of a given spin
is E_x = E_g - E_b, where E_g = E(N+1) + E(N-1) - 2 E(N) is the transport gap
and E_b is the binding energy of the electron-hole pair.  For an attraction W
acting only on one molecule of a chain, E_b = sqrt(W^2 + 4 t^2) - 2 t.
Symbols (energies in eV, lengths in nm):
  delta   gap for a separated electron and hole without hopping
  U, K    charging energy and HOMO-LUMO exchange integral of one molecule
  te, th  electron and hole hopping (bands -2 te cos k and -2 th cos k)
  t       te + th, hopping of the relative motion at zero total momentum
  W       attraction on one molecule: U - 2K (singlet) or U (triplet)
"""
import numpy as np
from scipy import constants as sc
from scipy import sparse as sp
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal

coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9      # eV nm
hc = sc.h * sc.c / sc.e * 1e9                          # eV nm
kT = sc.k * 300 / sc.e                                 # eV
hartree = sc.physical_constants["Hartree energy in eV"][0]

# Rough round inputs in the regime of an acene crystal
delta, U, K = 3.30, 2.05, 0.60
te, th = 0.07, 0.08
spacing, eps = 0.60, 3.5
ionization = 5.4
mol_length, trans_dipole = 1.1, 0.07                   # nm, e nm
relax_charge, relax_exciton = 0.06, 0.10
t = te + th
W_singlet, W_triplet = U - 2 * K, U
V1 = coulomb / (eps * spacing)


# ---------- many-electron ring of three molecules ----------
SITES = 3
MODES = 4 * SITES


def annihilator(p):
    lower = sp.csr_matrix([[0.0, 1.0], [0.0, 0.0]])
    sign = sp.diags([1.0, -1.0])
    out = sp.identity(1)
    for m in range(MODES):
        factor = sign if m < p else (lower if m == p else sp.identity(2))
        out = sp.kron(out, factor, format="csr")
    return out.tocsr()


ann = [annihilator(p) for p in range(MODES)]
cre = [a.T.tocsr() for a in ann]
num = [cre[p] @ ann[p] for p in range(MODES)]
HOMO, LUMO = 0, 1


def mode(site, orbital, spin):
    return 4 * (site % SITES) + 2 * orbital + spin


n_up = sum(num[p] for p in range(0, MODES, 2)).diagonal().round().astype(int)
n_dn = sum(num[p] for p in range(1, MODES, 2)).diagonal().round().astype(int)


def many_electron(U_, K_, V_, pair_term=False):
    """Transport gap, lowest excitation and bright onset from total energies."""
    level = delta - U_ + K_                            # LUMO minus HOMO level
    dim = 2 ** MODES
    ham = sp.csr_matrix((dim, dim))
    dip = sp.csr_matrix((dim, dim))
    charge = []
    for i in range(SITES):
        charge.append(2 * sp.identity(dim, format="csr")
                      - sum(num[4 * i + m] for m in range(4)))
        ham = ham + 0.5 * U_ * charge[i] @ charge[i]
        for s in (0, 1):
            h, l = mode(i, HOMO, s), mode(i, LUMO, s)
            ham = ham + level * num[l]
            hop_l = cre[mode(i + 1, LUMO, s)] @ ann[l]
            hop_h = cre[mode(i + 1, HOMO, s)] @ ann[h]
            ham = ham - te * (hop_l + hop_l.T) + th * (hop_h + hop_h.T)
            exc = cre[l] @ ann[h]
            dip = dip + exc + exc.T
            for s2 in (0, 1):
                h2, l2 = mode(i, HOMO, s2), mode(i, LUMO, s2)
                ham = ham + K_ * cre[l] @ cre[h2] @ ann[l2] @ ann[h]
        if pair_term:
            both = (cre[mode(i, LUMO, 0)] @ cre[mode(i, LUMO, 1)]
                    @ ann[mode(i, HOMO, 1)] @ ann[mode(i, HOMO, 0)])
            ham = ham + K_ * (both + both.T)
    for i in range(SITES):
        for j in range(i):
            ham = ham + V_ * charge[i] @ charge[j]
    ham, dip = ham.tocsr(), dip.tocsr()

    def sector(up, dn):
        idx = np.where((n_up == up) & (n_dn == dn))[0]
        return idx, ham[idx][:, idx].toarray()

    idx, block = sector(SITES, SITES)
    e, v = np.linalg.eigh(block)
    e_plus = np.linalg.eigvalsh(sector(SITES + 1, SITES)[1])[0]
    e_minus = np.linalg.eigvalsh(sector(SITES - 1, SITES)[1])[0]
    strength = (v.T @ (dip[idx][:, idx] @ v[:, 0])) ** 2
    strength[0] = 0.0
    bright = np.where(strength > 1e-3 * strength.sum())[0][0]
    return e_plus + e_minus - 2 * e[0], e[1] - e[0], e[bright] - e[0]


def ring_pair(W):
    """Lowest relative-motion energy of the pair on the same small ring."""
    m = -t * (np.ones((3, 3)) - np.eye(3))
    return np.linalg.eigvalsh(m + np.diag([delta - W, delta - V1, delta - V1]))[0]


ring_gap, ring_first, ring_onset = many_electron(U, K, V1)
gap = delta - 2 * te - 2 * th
assert abs(ring_gap - gap) < 1e-9
assert abs(ring_first - ring_pair(W_triplet)) < 1e-9
assert abs(ring_onset - ring_pair(W_singlet)) < 1e-9
free_gap, free_first, free_onset = many_electron(0.0, 0.0, 0.0)
assert abs(free_gap - free_onset) < 1e-9               # no interaction, no binding
pair_gap, pair_first, pair_onset = many_electron(U, K, V1, pair_term=True)
pair_change = (pair_gap - pair_onset) - (ring_gap - ring_onset)


# ---------- electron-hole pair on a long chain ----------
def relative(hop, attraction, lowest_only=False):
    """Energies (relative to delta) and states; attraction[n] at distance n."""
    diag = -np.concatenate([attraction[:0:-1], attraction])
    off = -hop * np.ones(len(diag) - 1)
    if lowest_only:
        return eigh_tridiagonal(diag, off, eigvals_only=True,
                                select="i", select_range=(0, 0))[0]
    return eigh_tridiagonal(diag, off)


def attraction(W, reach, permittivity=eps):
    n = np.arange(1, reach + 1)
    return np.concatenate([[W], coulomb / (permittivity * spacing * n)])


for W in (0.1, 0.3, W_singlet, W_triplet):             # closed form, contact only
    contact = np.zeros(301)
    contact[0] = W
    e, v = relative(t, contact)
    root = np.sqrt(W ** 2 + 4 * t ** 2)
    assert abs((-2 * t - e[0]) - (root - 2 * t)) < 1e-8
    assert abs(v[300, 0] ** 2 - W / root) < 1e-8
contact_binding = np.sqrt(W_singlet ** 2 + 4 * t ** 2) - 2 * t

REACH = 400
att = attraction(W_singlet, REACH)
e, v = relative(t, att)
singlet = delta + e[0]
binding = gap - singlet
triplet = delta + relative(t, attraction(W_triplet, REACH), True)
binding_triplet = gap - triplet
assert abs(relative(t, attraction(W_singlet, 200), True) - e[0]) < 1e-9
assert binding > contact_binding                       # the tail adds binding
share = v[REACH] ** 2
share_first = share[0]
share_above = share[e > -2 * t].sum()
share_between = share[1:][e[1:] <= -2 * t].sum()
e_half, v_half = relative(t, attraction(W_singlet, 200))
assert abs((v_half[200] ** 2)[e_half > -2 * t].sum() - share_above) < 2e-3
density = v[:, 0] ** 2
mean_attraction = density @ np.concatenate([att[:0:-1], att])
kinetic_cost = 2 * t - 2 * t * (v[:-1, 0] @ v[1:, 0])
neighbour_share = density[REACH - 1] + density[REACH + 1]


# ---------- explicit electron and hole positions: dark lowest singlet ----------
def explicit_pair(te_, th_, size=24):
    shift = np.roll(np.eye(size), 1, axis=0)
    ring = shift + shift.T
    one = np.eye(size)
    d = np.abs(np.subtract.outer(np.arange(size), np.arange(size)))
    d = np.minimum(d, size - d)
    pot = attraction(W_singlet, size)[d]
    m = -te_ * np.kron(ring, one) - th_ * np.kron(one, ring) - np.diag(pot.ravel())
    en, st = np.linalg.eigh(m)
    light = one.ravel() / np.sqrt(size)
    weight = (light @ st) ** 2
    return delta + en[0], delta + en[np.where(weight > 1e-3)[0][0]]


same_low, same_bright = explicit_pair(te, th)
flip_low, flip_bright = explicit_pair(te, -th)
assert abs(same_low - singlet) < 1e-6 and abs(same_bright - singlet) < 1e-6
assert abs(flip_low - singlet) < 1e-6
assert abs(flip_bright - delta - relative(abs(te - th), att, True)) < 1e-6
assert flip_bright > flip_low + 0.01

# ---------- size of neglected effects ----------
half = 15                                              # second stacking direction
width = 2 * half + 1
line = np.eye(width, k=1) + np.eye(width, k=-1)
x = np.arange(-half, half + 1)
dist = np.hypot(x[:, None], x[None, :])
dist[half, half] = 1.0
pot = coulomb / (eps * spacing * dist)
pot[half, half] = W_singlet
plane = -t * (np.kron(line, np.eye(width)) + np.kron(np.eye(width), line))
plane_low = np.linalg.eigvalsh(plane - np.diag(pot.ravel()))[0]
plane_gap = delta - 4 * t
plane_binding = plane_gap - (delta + plane_low)

smeared = [W_singlet]                                  # charge spread along molecule
for n in range(1, 101):
    mean = quad(lambda u: 2 * (mol_length - u) / mol_length ** 2
                / np.hypot(n * spacing, u), 0, mol_length)[0]
    smeared.append(coulomb / eps * mean)
smeared_binding = -2 * t - relative(t, np.array(smeared), True)
low_eps = -2 * t - relative(t, attraction(W_singlet, REACH, 3.0), True)
high_eps = -2 * t - relative(t, attraction(W_singlet, REACH, 4.0), True)

transfer = coulomb * trans_dipole ** 2 / spacing ** 3  # unscreened, side by side
n = np.arange(1, 2001)
momenta = np.linspace(0, np.pi, 91)
band = []
for q in momenta:
    a = attraction(W_singlet, 100)
    a[0] -= 2 * transfer * np.sum(np.cos(q * n) / n ** 3)
    hop = abs(te + th * np.exp(1j * q))
    band.append(delta + relative(hop, a, True))
band = np.array(band)
relaxed_binding = binding - 2 * relax_charge + relax_exciton
variants = [plane_binding, smeared_binding, low_eps, high_eps,
            gap - band[0], relaxed_binding, binding + pair_change]
assert min(variants) > 10 * kT                         # none removes the binding


def show(label, value, unit="eV", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


print("INPUTS (rough, acene-crystal regime)")
show("gap without hopping, delta", delta)
show("charging energy U", U)
show("exchange integral K", K)
show("electron hopping te", te)
show("hole hopping th", th)
show("molecular spacing", spacing, "nm")
show("relative permittivity", eps, "(no unit)", 1)
show("ionization energy of the solid", ionization)
print("THREE-MOLECULE RING, many-electron energies")
show("transport gap", ring_gap)
show("lowest excitation (triplet)", ring_first)
show("bright onset (singlet)", ring_onset)
show("interactions off: transport gap", free_gap)
show("interactions off: bright onset", free_onset)
print("LONG CHAIN")
show("same-molecule attraction, singlet", W_singlet)
show("neighbour attraction V1", V1)
show("transport gap", gap)
show("transport gap in hartree", gap / hartree, "hartree", 4)
show("singlet onset", singlet)
show("singlet onset in hartree", singlet / hartree, "hartree", 4)
show("singlet binding energy", binding)
show("singlet binding, contact attraction only", contact_binding)
show("mean attraction in the singlet", mean_attraction)
show("kinetic cost of confinement", kinetic_cost)
show("triplet energy", triplet)
show("triplet binding energy", binding_triplet)
show("wavelength at singlet onset", hc / singlet, "nm", 0)
show("wavelength at transport gap", hc / gap, "nm", 0)
show("probability on same molecule", share_first, "(= absorption share)")
show("probability on nearest neighbours", neighbour_share, "(no unit)")
show("absorption share, higher states below gap", share_between, "(no unit)")
show("absorption share above transport gap", share_above, "(no unit)")
show("electron affinity from transport gap", ionization - gap)
show("electron affinity wrongly from onset", ionization - singlet)
print("HOLE HOPPING OF OPPOSITE SIGN")
show("lowest singlet (dark)", flip_low)
show("bright onset", flip_bright)
print("NEGLECTED EFFECTS")
show("two stacking directions: transport gap", plane_gap)
show("two stacking directions: binding", plane_binding)
show(f"charge spread over {mol_length} nm: binding", smeared_binding)
show("tail with permittivity 3.0: binding", low_eps)
show("tail with permittivity 4.0: binding", high_eps)
show(f"dipole transfer, {trans_dipole} e nm: coupling", transfer, "eV", 4)
show("dipole transfer: bright singlet", band[0], "eV", 4)
show("dipole transfer: lowest singlet", band.min(), "eV", 4)
show("its momentum times spacing", momenta[band.argmin()], "rad")
show("input: relaxation energy per charge", relax_charge)
show("input: relaxation energy of exciton", relax_exciton)
show("binding after nuclear relaxation", relaxed_binding)
show("pair-excitation term: change of ring binding", pair_change)
show("thermal energy at 300 K", kT, "eV", 4)
show("binding over thermal energy", binding / kT, "(no unit)", 1)
print("ALL CHECKS PASSED")
```

Output:

```
INPUTS (rough, acene-crystal regime)
gap without hopping, delta: 3.300 eV
charging energy U: 2.050 eV
exchange integral K: 0.600 eV
electron hopping te: 0.070 eV
hole hopping th: 0.080 eV
molecular spacing: 0.600 nm
relative permittivity: 3.5 (no unit)
ionization energy of the solid: 5.400 eV
THREE-MOLECULE RING, many-electron energies
transport gap: 3.000 eV
lowest excitation (triplet): 1.214 eV
bright onset (singlet): 2.245 eV
interactions off: transport gap: 3.000 eV
interactions off: bright onset: 3.000 eV
LONG CHAIN
same-molecule attraction, singlet: 0.850 eV
neighbour attraction V1: 0.686 eV
transport gap: 3.000 eV
transport gap in hartree: 0.1102 hartree
singlet onset: 2.293 eV
singlet onset in hartree: 0.0843 hartree
singlet binding energy: 0.707 eV
singlet binding, contact attraction only: 0.601 eV
mean attraction in the singlet: 0.783 eV
kinetic cost of confinement: 0.075 eV
triplet energy: 1.217 eV
triplet binding energy: 1.783 eV
wavelength at singlet onset: 541 nm
wavelength at transport gap: 413 nm
probability on same molecule: 0.632 (= absorption share)
probability on nearest neighbours: 0.348 (no unit)
absorption share, higher states below gap: 0.361 (no unit)
absorption share above transport gap: 0.007 (no unit)
electron affinity from transport gap: 2.400 eV
electron affinity wrongly from onset: 3.107 eV
HOLE HOPPING OF OPPOSITE SIGN
lowest singlet (dark): 2.293 eV
bright onset: 2.449 eV
NEGLECTED EFFECTS
two stacking directions: transport gap: 2.700 eV
two stacking directions: binding: 0.563 eV
charge spread over 1.1 nm: binding: 0.675 eV
tail with permittivity 3.0: binding: 0.755 eV
tail with permittivity 4.0: binding: 0.680 eV
dipole transfer, 0.07 e nm: coupling: 0.0327 eV
dipole transfer: bright singlet: 2.3388 eV
dipole transfer: lowest singlet: 2.3361 eV
its momentum times spacing: 0.593 rad
input: relaxation energy per charge: 0.060 eV
input: relaxation energy of exciton: 0.100 eV
binding after nuclear relaxation: 0.687 eV
pair-excitation term: change of ring binding: 0.058 eV
thermal energy at 300 K: 0.0259 eV
binding over thermal energy: 27.4 (no unit)
ALL CHECKS PASSED
```
